# Seniority and DOCI energies depend on the orbital basis: a numerical check

```python
"""
Result under test: seniority (number of singly occupied orbitals) depends on the
orbital basis, total spin does not; the DOCI energy (CI in all seniority-zero
determinants) in general changes when occupied orbitals are mixed among
themselves, although the closed-shell reference determinant stays the same.

Symbols: g, u = bonding and antibonding orbital of one H2 unit; A, B = the units;
theta, phi = rotation of the occupied and of the virtual pair away from the
localized orbitals (45 degrees = fully delocalized);
h, J, K = one-electron, Coulomb and exchange integrals; W = 2 J_gu - K;
Omega = seniority. Four electrons in four orbitals, ordered occ, occ, virt, virt.
Energies are in hartree (Eh) unless a label says mEh.
"""
import numpy as np
from scipy import constants
from pyscf import gto, scf, fci

NORB, NELEC = 4, (2, 2)
strings = [int(s) for s in fci.cistring.make_strings(range(NORB), 2)]
occupied_lists = [[p for p in range(NORB) if s >> p & 1] for s in strings]
NS = len(strings)
omega = np.array([[bin(s ^ t).count("1") for t in strings] for s in strings])
closed = np.flatnonzero(omega.ravel() == 0)


def rotation(theta_deg, phi_deg):
    """Columns are the rotated orbitals expressed in the localized ones."""
    u = np.zeros((4, 4))
    for k, angle in ((0, theta_deg), (2, phi_deg)):
        c, s = np.cos(np.radians(angle)), np.sin(np.radians(angle))
        u[k:k + 2, k:k + 2] = [[c, -s], [s, c]]
    return u


def string_matrix(u):
    """Minors of u: two-electron strings of the new orbitals in the old ones."""
    return np.array([[np.linalg.det(u[np.ix_(i, j)]) for j in occupied_lists]
                     for i in occupied_lists])


def rotate_state(ci, u):
    t = string_matrix(u)
    return t.T @ ci @ t


def hamiltonian(h, eri, u):
    """Full CI matrix in the orbitals rotated by u."""
    h_new = u.T @ h @ u
    eri_new = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, u, u, u, u, optimize=True)
    op = fci.direct_spin1.absorb_h1e(h_new, eri_new, NORB, NELEC, 0.5)
    return np.array([fci.direct_spin1.contract_2e(
        op, v.reshape(NS, NS).copy(), NORB, NELEC).ravel() for v in np.eye(NS * NS)])


def doci(ham):
    e, v = np.linalg.eigh(ham[np.ix_(closed, closed)])
    return e[0], v[:, 0]


def mean_omega(ci):
    return float(np.sum(omega * ci**2))


def mo_integrals(mol, c):
    h = c.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ c
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), c, c, c, c,
                    optimize=True)
    return h, eri


# ---- Spin operator is basis independent, seniority operator is not
s2 = np.array([fci.spin_op.contract_ss(v.reshape(NS, NS).copy(), NORB, NELEC).ravel()
               for v in np.eye(NS * NS)])
random_u = np.linalg.qr(np.random.default_rng(3).normal(size=(4, 4)))[0]
t_random = string_matrix(random_u)
big_t = np.kron(t_random, t_random)
omega_op = np.diag(omega.ravel().astype(float))
spin_change = np.abs(big_t.T @ s2 @ big_t - s2).max()
omega_change = np.abs(big_t.T @ omega_op @ big_t - omega_op).max()
assert spin_change < 1e-10 and omega_change > 0.1

# Determinants with Omega < 2S carry no component of spin S
s2_values, s2_vectors = np.linalg.eigh(s2)
for value, vector in zip(s2_values, s2_vectors.T):
    spin = (np.sqrt(1 + 4 * max(value, 0.0)) - 1) / 2
    assert np.sum(vector[omega.ravel() < 2 * spin - 0.01]**2) < 1e-12

# Closed-shell determinant: inert to occupied mixing, not to occupied-virtual mixing
reference = np.zeros((NS, NS))
reference[0, 0] = 1.0
assert mean_omega(rotate_state(reference, rotation(27, 61))) < 1e-12
gamma = np.radians(20)
mix = np.eye(4)
mix[np.ix_([0, 2], [0, 2])] = [[np.cos(gamma), -np.sin(gamma)],
                               [np.sin(gamma), np.cos(gamma)]]
omega_mixed = mean_omega(rotate_state(reference, mix))
assert abs(omega_mixed - np.sin(2 * gamma)**2) < 1e-12

# ---- One H2 unit
bond, distance = 0.74, 2.5
h2 = gto.M(atom=[["H", (0, 0, -bond / 2)], ["H", (0, 0, bond / 2)]],
           basis="sto-6g", verbose=0)
mf2 = scf.RHF(h2).run(conv_tol=1e-13)
h_unit, eri_unit = mo_integrals(h2, mf2.mo_coeff)
hg, hu = h_unit[0, 0], h_unit[1, 1]
jgg, juu = eri_unit[0, 0, 0, 0], eri_unit[1, 1, 1, 1]
jgu, k = eri_unit[0, 0, 1, 1], eri_unit[0, 1, 0, 1]
egg, euu, w = 2 * hg + jgg, 2 * hu + juu, 2 * jgu - k
unit_e, unit_v = np.linalg.eigh([[egg, k], [k, euu]])
a, b = unit_v[:, 0] * np.sign(unit_v[0, 0])

# ---- Two non-interacting units: all integrals between A and B vanish
h_pair, eri_pair = np.zeros((4, 4)), np.zeros((4,) * 4)
for members in ([0, 2], [1, 3]):
    h_pair[np.ix_(members, members)] = h_unit
    eri_pair[np.ix_(members, members, members, members)] = eri_unit


def derived_matrix(theta, phi, penalty=w):
    p, q = np.cos(2 * np.radians(theta)), np.cos(2 * np.radians(phi))
    x = p * q
    hdd = 2 * hg + 2 * hu + jgg * p**2 + juu * q**2 + penalty
    return np.array([[2 * egg, k, -k * x, 0],
                     [k, egg + euu + penalty, penalty * x, k],
                     [-k * x, penalty * x, hdd, -k * x],
                     [0, k, -k * x, 2 * euu]])


ham_local = hamiltonian(h_pair, eri_pair, np.eye(4))
fci_e, fci_v = np.linalg.eigh(ham_local)
exact = fci_v[:, 0].reshape(NS, NS)
assert abs(fci_e[0] - 2 * unit_e[0]) < 1e-9
assert abs(doci(ham_local)[0] - fci_e[0]) < 1e-9

for theta, phi in [(0, 0), (12, 0), (30, 0), (45, 0), (0, 45), (20, 35), (45, 45)]:
    u = rotation(theta, phi)
    ham = hamiltonian(h_pair, eri_pair, u)
    p2, q2 = np.cos(2 * np.radians(theta))**2, np.cos(2 * np.radians(phi))**2
    assert abs(doci(ham)[0] - np.linalg.eigvalsh(derived_matrix(theta, phi))[0]) < 1e-9
    assert abs(np.sum(ham[0, closed[1:]]**2) - k**2 * (1 + p2 * q2)) < 1e-9
    rotated = rotate_state(exact, u)
    assert abs(rotated.ravel() @ ham @ rotated.ravel() - fci_e[0]) < 1e-9
    assert abs(rotated.ravel() @ s2 @ rotated.ravel()) < 1e-9
    assert abs(mean_omega(rotated) - 2 * a**2 * b**2 * (2 - p2 - q2)) < 1e-9
    weight4 = np.sum(rotated[omega == 4]**2)
    assert abs(weight4 - a**2 * b**2 * (1 - p2) * (1 - q2)) < 1e-9

# With fully delocalized virtuals the occupied rotation has no effect in this limit
flat = [doci(hamiltonian(h_pair, eri_pair, rotation(t, 45)))[0] for t in (0, 10, 25, 45)]
assert np.ptp(flat) < 1e-9

# Half of the singly pair-excited weight puts four electrons on one unit
e_deloc, v_deloc = doci(hamiltonian(h_pair, eri_pair, rotation(45, 45)))
in_local = rotate_state(np.diag(v_deloc), rotation(45, 45).T)
on_a = np.array([[bin(s & 5).count("1") + bin(t & 5).count("1") for t in strings]
                 for s in strings])
ionic = np.sum(in_local[(on_a == 4) | (on_a == 0)]**2)
pair_excited = np.sum(v_deloc[1:-1]**2)
assert abs(ionic - pair_excited / 2) < 1e-9
corr_local = fci_e[0] - 2 * egg
corr_deloc = e_deloc - 2 * egg
corr_no_penalty = np.linalg.eigvalsh(derived_matrix(45, 45, penalty=0.0))[0] - 2 * egg
assert corr_local < corr_no_penalty < corr_deloc < 0


def dimer(d):
    return gto.M(atom=[["H", (x, 0, z)] for x in (-d / 2, d / 2)
                       for z in (-bond / 2, bond / 2)], basis="sto-6g", verbose=0)


# Real molecules at an enormous distance must reproduce the non-interacting limit
far = dimer(1e5)
c_far = np.zeros((4, 4))
c_far[0:2, [0, 2]] = mf2.mo_coeff
c_far[2:4, [1, 3]] = mf2.mo_coeff
h_far, eri_far = mo_integrals(far, c_far)
e_far = doci(hamiltonian(h_far, eri_far, rotation(45, 45)))[0] + far.energy_nuc()
assert abs(e_far - (e_deloc + 2 * h2.energy_nuc())) < 1e-6

# ---- Rectangular H4 at finite distance
mol = dimer(distance)
mf = scf.RHF(mol).run(conv_tol=1e-13)
c_local = mf.mo_coeff @ rotation(45, 45).T
x_local = c_local.T @ mol.intor("int1e_r")[0] @ c_local
centroids = np.diag(x_local) * constants.value("Bohr radius") * 1e10
for block in (slice(0, 2), slice(2, 4)):
    boys = []
    for angle in range(0, 46, 5):
        u = rotation(angle, angle)
        boys.append(np.sum(np.diag(u.T @ x_local @ u)[block]**2))
    assert np.argmax(boys) == 0

h4, eri4 = mo_integrals(mol, c_local)
enuc = mol.energy_nuc()
e4, v4 = np.linalg.eigh(hamiltonian(h4, eri4, np.eye(4)))
state, e_fci = v4[:, 0].reshape(NS, NS), e4[0] + enuc


def h4_row(theta, phi):
    u = rotation(theta, phi)
    ham = hamiltonian(h4, eri4, u)
    ci = rotate_state(state, u)
    assert abs(ham[0, 0] + enuc - mf.e_tot) < 1e-8
    assert abs(ci.ravel() @ ham @ ci.ravel() + enuc - e_fci) < 1e-8
    energy = doci(ham)[0] + enuc
    assert energy > e_fci - 1e-9
    return energy, mean_omega(ci), abs(ci.ravel() @ s2 @ ci.ravel())


choices = {"canonical": (45, 45), "occupied localized": (0, 45),
           "virtual localized": (45, 0), "both localized": (0, 0)}
rows = {name: h4_row(*angles) for name, angles in choices.items()}
scan = {theta: h4_row(theta, 0)[0] for theta in (0, 15, 30, 45)}
assert min(scan, key=scan.get) == 0
assert scan[45] - scan[0] > 5e-3
assert rows["occupied localized"][0] - rows["canonical"][0] > 1e-7
assert max(r[2] for r in rows.values()) < 1e-9

# ---- Output
print(f"Largest change of S^2 matrix, random rotation: {spin_change:.1e}")
print(f"Largest change of Omega matrix, same rotation: {omega_change:.3f}")
print(f"<Omega> of determinant, occ-virt mixing by 20 deg: {omega_mixed:.4f}")
print(f"H2 bond length: {bond:.2f} angstrom, basis STO-6G")
print(f"h_g, h_u: {hg:.5f}, {hu:.5f} Eh")
print(f"J_gg, J_uu, J_gu, K: {jgg:.5f}, {juu:.5f}, {jgu:.5f}, {k:.5f} Eh")
print(f"E_gg, E_uu (electronic), W: {egg:.5f}, {euu:.5f}, {w:.5f} Eh")
print(f"H2 ground-state coefficients a, b: {a:.5f}, {b:.5f}")
print("Non-interacting pair of H2:")
print(f" <Omega> of exact-in-basis state, theta=45 phi=0: {2*a*a*b*b:.5f}")
print(f" <Omega> of same state, theta=phi=45: {4*a*a*b*b:.5f}")
print(f" sum of squared couplings, localized: {2*k*k:.5f} Eh^2")
print(f" sum of squared couplings, delocalized: {k*k:.5f} Eh^2")
print(f" correlation energy, localized DOCI = FCI: {1e3*corr_local:.3f} mEh")
print(f" correlation energy, delocalized DOCI: {1e3*corr_deloc:.3f} mEh")
print(f" same with W set to zero: {1e3*corr_no_penalty:.3f} mEh")
print(f" fraction recovered by delocalized DOCI: {100*corr_deloc/corr_local:.1f} %")
print(f" pair-excited weight, delocalized DOCI: {pair_excited:.6f}")
print(f" weight with four electrons on one unit: {ionic:.6f}")
print(f"Rectangular H4, distance between H2 units: {distance:.2f} angstrom")
print(f" centroids x of localized occupied: {centroids[0]:.3f}, {centroids[1]:.3f} angstrom")
print(f" centroids x of localized virtual: {centroids[2]:.3f}, {centroids[3]:.3f} angstrom")
print(f" RHF energy (all four choices): {mf.e_tot:.6f} Eh")
print(f" FCI energy (all four choices): {e_fci:.6f} Eh")
print(f" FCI correlation energy: {1e3*(e_fci-mf.e_tot):.3f} mEh")
for name, (energy, om, _) in rows.items():
    part = 100 * (energy - mf.e_tot) / (e_fci - mf.e_tot)
    print(f" {name}: DOCI {energy:.6f} Eh, above FCI {1e3*(energy-e_fci):.4f} mEh")
    print(f"   correlation recovered {part:.2f} %, <Omega> of FCI state {om:.6f}")
print(f" largest |<S^2>| of FCI state in the four bases: {max(r[2] for r in rows.values()):.1e}")
rise = rows["occupied localized"][0] - rows["canonical"][0]
print(f" DOCI change, canonical to occupied localized: {1e3*rise:+.4f} mEh")
for theta, energy in scan.items():
    print(f" virtuals localized, theta={theta} deg: DOCI {energy:.6f} Eh")
gap = scan[45] - scan[0]
to_kj = constants.value("Hartree energy") * constants.N_A / 1e3
print(f" DOCI change from theta=0 to 45 deg: {1e3*gap:.3f} mEh = {gap*to_kj:.2f} kJ/mol")
print("all assertions hold")
```

Printed output:

```
Largest change of S^2 matrix, random rotation: 1.3e-15
Largest change of Omega matrix, same rotation: 1.294
<Omega> of determinant, occ-virt mixing by 20 deg: 0.4132
H2 bond length: 0.74 angstrom, basis STO-6G
h_g, h_u: -1.25759, -0.47933 Eh
J_gg, J_uu, J_gu, K: 0.67470, 0.69923, 0.66438, 0.18150 Eh
E_gg, E_uu (electronic), W: -1.84048, -0.25943, 1.14727 Eh
H2 ground-state coefficients a, b: 0.99364, -0.11260
Non-interacting pair of H2:
 <Omega> of exact-in-basis state, theta=45 phi=0: 0.02504
 <Omega> of same state, theta=phi=45: 0.05007
 sum of squared couplings, localized: 0.06588 Eh^2
 sum of squared couplings, delocalized: 0.03294 Eh^2
 correlation energy, localized DOCI = FCI: -41.135 mEh
 correlation energy, delocalized DOCI: -12.066 mEh
 same with W set to zero: -20.700 mEh
 fraction recovered by delocalized DOCI: 29.3 %
 pair-excited weight, delocalized DOCI: 0.004400
 weight with four electrons on one unit: 0.002200
Rectangular H4, distance between H2 units: 2.50 angstrom
 centroids x of localized occupied: 1.252, -1.252 angstrom
 centroids x of localized virtual: -1.250, 1.250 angstrom
 RHF energy (all four choices): -2.248150 Eh
 FCI energy (all four choices): -2.289556 Eh
 FCI correlation energy: -41.406 mEh
 canonical: DOCI -2.262455 Eh, above FCI 27.1011 mEh
   correlation recovered 34.55 %, <Omega> of FCI state 0.050330
 occupied localized: DOCI -2.262389 Eh, above FCI 27.1669 mEh
   correlation recovered 34.39 %, <Omega> of FCI state 0.025280
 virtual localized: DOCI -2.262417 Eh, above FCI 27.1391 mEh
   correlation recovered 34.46 %, <Omega> of FCI state 0.025246
 both localized: DOCI -2.289436 Eh, above FCI 0.1202 mEh
   correlation recovered 99.71 %, <Omega> of FCI state 0.000196
 largest |<S^2>| of FCI state in the four bases: 2.0e-21
 DOCI change, canonical to occupied localized: +0.0658 mEh
 virtuals localized, theta=0 deg: DOCI -2.289436 Eh
 virtuals localized, theta=15 deg: DOCI -2.283317 Eh
 virtuals localized, theta=30 deg: DOCI -2.269851 Eh
 virtuals localized, theta=45 deg: DOCI -2.262417 Eh
 DOCI change from theta=0 to 45 deg: 27.019 mEh = 70.94 kJ/mol
all assertions hold
```
